**Gap loop of the symmetric two-band k·p model**

The program tests the loop (2E/Eg)² + (κ/κ_m)² = 1 and its maximum κ_m = √(m\*Eg/2)/ħ, where E is the energy from midgap, Eg the gap, m\* the band-edge mass and κ the amplitude decay constant. It asserts that decay constants found from a matrix eigenproblem at fixed energy follow this ellipse, that one circuit around the branch point exchanges the bands, and that the conduction weight is 1/2 + E/Eg. It also asserts that the loop area reproduces the interband transfer found by integrating the time-dependent equation. A one-dimensional cosine crystal, solved without k·p theory, tests the formula with the mean inverse mass and the shift of the maximum caused by the free-electron term. For rough GaAs values the output gives κ_m = 0.790 nm⁻¹, against 1.117 nm⁻¹ from the one-band law. The remaining lines estimate neglected effects, including the split-off band, unequal masses, cooling and an applied field; the listed increases of the maximum κ range from +2.5 % to +7.0 %, and they overlap. The −2.4 % printed for a Kane energy of 25 eV is not a correction at fixed mass: without remote bands, that coupling gives an edge mass of about 0.057 m0 instead of 0.067 m0.

## Numerical check

```python
# Result under test: the symmetric two-band k.p model
#   H(k) = (Eg/2) sigma_z + P k sigma_x,   P^2 = hbar^2 Eg / (2 m*),
# continued to k = i kappa, has the gap loop
#   (2E/Eg)^2 + (kappa/kappa_m)^2 = 1,   kappa_m = sqrt(m* Eg / 2) / hbar.
# E: energy from midgap; Eg: gap; m*: band-edge mass; P: k.p coupling;
# kappa: amplitude decay constant. GaAs part in eV and nm;
# the cosine crystal is in Hartree atomic units.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import minimize_scalar

SIGMA_X = np.array([[0.0, 1.0], [1.0, 0.0]])
SIGMA_Z = np.diag([1.0, -1.0])
ALPHA = const.hbar**2 / (2 * const.m_e * const.e) * 1e18  # hbar^2/2m0, eV nm^2


def decay_constant(energy, h_zero, h_linear):
    """Smallest |k| solving det(h_zero + k h_linear - E) = 0; k is imaginary."""
    matrix = np.linalg.solve(energy * np.eye(len(h_zero)) - h_zero, h_linear)
    inverse_k = np.linalg.eigvals(matrix)
    k = 1 / inverse_k[np.argmax(abs(inverse_k))]
    assert abs(np.real(k)) < 1e-6 * abs(k)
    return abs(np.imag(k))


def loop_maximum(h_zero, h_linear, low, high):
    found = minimize_scalar(lambda e: -decay_constant(e, h_zero, h_linear),
                            bounds=(low, high), method="bounded",
                            options={"xatol": 1e-9})
    return found.x, -found.fun


# ---------- GaAs, rough typical values ----------
gap, mass = 1.42, 0.067
half = gap / 2
coupling = np.sqrt(ALPHA * gap / mass)
h0, h1 = half * SIGMA_Z, coupling * SIGMA_X
kappa_m = np.sqrt(mass * const.m_e * gap * const.e / 2) / const.hbar * 1e-9

# Band-edge mass from the curvature of the computed bands
dk = 1e-3
bands = np.linalg.eigvalsh(h0 + dk * h1)
assert abs((bands[1] - half) / dk**2 / (ALPHA / mass) - 1) < 1e-4
assert abs((-half - bands[0]) / dk**2 / (ALPHA / mass) - 1) < 1e-4

# Shape and maximum of the loop
for fraction in np.linspace(-0.98, 0.98, 15):
    ellipse = kappa_m * np.sqrt(1 - fraction**2)
    assert abs(decay_constant(fraction * half, h0, h1) / ellipse - 1) < 1e-8
energy_top, kappa_top = loop_maximum(h0, h1, -0.9 * half, 0.8 * half)
assert abs(kappa_top / kappa_m - 1) < 1e-8
assert abs(energy_top) < 1e-5


def one_band_kappa(energy):
    return np.sqrt(mass * (half - energy) / ALPHA) / mass**0 


near_edge = half - 1e-4 * gap
assert abs(decay_constant(near_edge, h0, h1) / one_band_kappa(near_edge) - 1) < 1e-3
assert abs(one_band_kappa(0.0) / kappa_top - np.sqrt(2)) < 1e-6


# One circuit around the branch point exchanges the bands
def follow_circuit(centre):
    energy = half
    for angle in np.linspace(0, 2 * np.pi, 801)[1:]:
        k = centre - centre * np.exp(1j * angle)
        values = np.linalg.eigvals(h0 + k * h1)
        energy = values[np.argmin(abs(values - energy))]
    return energy


assert abs(follow_circuit(1j * kappa_m) + half) < 1e-6
assert abs(follow_circuit(kappa_m) - half) < 1e-6
h_branch = h0 + 1j * kappa_m * h1
assert np.linalg.norm(h_branch @ h_branch) < 1e-8
assert np.linalg.norm(h_branch) > half
beyond = np.linalg.eigvals(h0 + 1.2j * kappa_m * h1)
assert max(abs(beyond.real)) < 1e-8 and min(abs(beyond.imag)) > 0.1 * gap


def conduction_weight(energy):
    kappa = decay_constant(energy, h0, h1)
    values, vectors = np.linalg.eig(h0 + 1j * kappa * h1)
    vector = vectors[:, np.argmin(abs(values - energy))]
    return abs(vector[0])**2 / np.sum(abs(vector)**2)


for energy in (-0.6, -0.2, 0.1, 0.5):
    assert abs(conduction_weight(energy) - (0.5 + energy / gap)) < 1e-6

# ---------- Loop area against real-time motion through the gap ----------
# Dimensionless: hbar = P = Eg/2 = 1, k = force * time
area = quad(lambda t: decay_constant(np.sin(t), SIGMA_Z, SIGMA_X) * np.cos(t),
            -np.pi / 2, np.pi / 2)[0]
k_end = 30.0
transfer_rows = []
for force in (1.0, 2.0):
    start = np.linalg.eigh(SIGMA_Z - k_end * SIGMA_X)[1][:, 0].astype(complex)
    run = solve_ivp(lambda k, y: -1j * ((SIGMA_Z + k * SIGMA_X) @ y) / force,
                    (-k_end, k_end), start, method="DOP853",
                    rtol=1e-9, atol=1e-11)
    upper = np.linalg.eigh(SIGMA_Z + k_end * SIGMA_X)[1][:, 1]
    transferred = abs(upper @ run.y[:, -1])**2
    from_area = np.exp(-2 * area / force)
    # finite time window leaves an error of order 1e-4
    assert abs(transferred / from_area - 1) < 2e-3
    transfer_rows.append((force, transferred, from_area))
gaas_area = quad(lambda t: decay_constant(half * np.sin(t), h0, h1)
                 * half * np.cos(t), -np.pi / 2, np.pi / 2)[0]
assert abs(gaas_area / (np.pi * gap * kappa_m / 4) - 1) < 1e-7

# ---------- Cosine crystal V = 2 v cos(x), solved without k.p theory ----------
v_fourier, cell = 0.02, 2 * np.pi
waves = np.arange(-6, 7)


def crystal_bands(k):
    matrix = np.diag(0.5 * (k + waves)**2)
    matrix += v_fourier * (np.eye(13, k=1) + np.eye(13, k=-1))
    return np.linalg.eigvalsh(matrix)[:2]


step = 3e-4
edges = crystal_bands(0.5)
curvature = (crystal_bands(0.5 + step) + crystal_bands(0.5 - step)
             - 2 * edges) / step**2
crystal_gap = edges[1] - edges[0]
inverse_hole, inverse_electron = -curvature[0], curvature[1]


def crystal_kappa(energy):
    def slope(x, y):
        factor = 2 * (2 * v_fourier * np.cos(x) - energy)
        return [y[1], factor * y[0], y[3], factor * y[2]]
    end = solve_ivp(slope, (0, cell), [1, 0, 0, 1], method="DOP853",
                    rtol=1e-11, atol=1e-13).y[:, -1]
    return np.arccosh(max(1.0, abs(end[0] + end[3]) / 2)) / cell


top = minimize_scalar(lambda e: -crystal_kappa(e), method="bounded",
                      bounds=(edges[0] + 0.1 * crystal_gap,
                              edges[1] - 0.1 * crystal_gap),
                      options={"xatol": 1e-8})
crystal_top = -top.fun
mean_mass = 2 / (inverse_electron + inverse_hole)
crystal_formula = np.sqrt(mean_mass * crystal_gap / 2)
electron_formula = np.sqrt(crystal_gap / (2 * inverse_electron))
top_shift = top.x - edges.mean()
# remote plane waves enter at relative order 1e-3 or below
assert abs(crystal_top / crystal_formula - 1) < 2e-3
free_factor = 1 / np.sqrt(1 - 1 / inverse_electron)
assert abs(crystal_top / electron_formula / free_factor - 1) < 2e-3
assert abs(top_shift + crystal_top**2 / 2) < 5e-5

# ---------- Size of neglected effects in GaAs (rough inputs) ----------
split_off, kane_rough = 0.34, 25.0
light_hole, heavy_hole = 0.085, 0.35
cold_gap, field, depth, temperature = 1.52, 0.4, 3.0, 300.0


def three_band(kane_energy):
    p = np.sqrt(ALPHA * kane_energy)
    linear = np.zeros((3, 3))
    linear[0, 1] = linear[1, 0] = p * np.sqrt(2 / 3)
    linear[0, 2] = linear[2, 0] = p * np.sqrt(1 / 3)
    return np.diag([gap, 0.0, -split_off]), linear


ratio = gap * (gap + split_off) / (gap + 2 * split_off / 3)
kane_no_free, kane_free = ratio / mass, ratio * (1 / mass - 1)
k0, k1 = three_band(kane_no_free)
edge_rise = np.linalg.eigvalsh(k0 + dk * k1)[-1] - gap
assert abs(edge_rise / dk**2 / (ALPHA / mass) - 1) < 1e-4
kappa_three, kappa_three_free, kappa_rough = [
    loop_maximum(*three_band(value), 0.05 * gap, 0.95 * gap)[1]
    for value in (kane_no_free, kane_free, kane_rough)]
kappa_free = kappa_m / np.sqrt(1 - mass)
free_shift = -ALPHA * kappa_free**2
pair_mass = 2 / (1 / mass + 1 / light_hole)
kappa_pair = np.sqrt(pair_mass * gap / (4 * ALPHA))
kappa_heavy = np.sqrt(heavy_hole * half / ALPHA)
kappa_cold = cold_gap / (2 * coupling)
field_ev_nm = field * 0.1
drop = field_ev_nm * depth
kappa_drop = decay_constant(drop, h0, h1)
exponent = 2 * gaas_area / field_ev_nm
thermal_energy = const.k * temperature / const.e
assert kappa_heavy > kappa_m


def percent(value):
    return 100 * (value / kappa_m - 1)


bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
print(f"GaAs gap (rough): {gap:.2f} eV")
print(f"GaAs edge mass (rough): {mass:.3f} m0")
print(f"hbar^2/(2 m0): {ALPHA:.5f} eV nm^2")
print(f"Coupling P: {coupling:.4f} eV nm")
print(f"kappa_m, formula: {kappa_m:.4f} 1/nm")
print(f"kappa_m, matrix maximum: {kappa_top:.4f} 1/nm")
print(f"kappa_m converted: {kappa_m * bohr_nm:.4f} 1/bohr")
print(f"Amplitude decay length: {1 / kappa_m:.3f} nm")
print(f"Density decay length: {1 / (2 * kappa_m):.3f} nm")
print("E (eV), kappa (1/nm), one-band kappa (1/nm), conduction weight")
for energy in (-0.6, -0.3, 0.0, 0.3, 0.6):
    print(f"{energy:5.2f} {decay_constant(energy, h0, h1):.4f} "
          f"{one_band_kappa(energy):.4f} {conduction_weight(energy):.3f}")
print(f"Depth: {depth:.1f} nm")
print(f"Density left, two-band: {np.exp(-2 * kappa_m * depth):.3e}")
print(f"Density left, one-band: {np.exp(-2 * one_band_kappa(0) * depth):.3e}")
print("Field test: force, transfer by time evolution, by loop area")
for force, transferred, from_area in transfer_rows:
    print(f"{force:.1f} {transferred:.5f} {from_area:.5f} (dimensionless)")
print(f"Crystal Fourier coefficient v: {v_fourier:.3f} hartree")
print(f"Crystal period: {cell:.4f} bohr")
print(f"Crystal gap: {crystal_gap:.6f} hartree")
print(f"Crystal electron mass: {1 / inverse_electron:.5f} m0")
print(f"Crystal hole mass: {1 / inverse_hole:.5f} m0")
print(f"Crystal kappa maximum, direct: {crystal_top:.6f} 1/bohr")
print(f"Formula, mean inverse mass: {crystal_formula:.6f} 1/bohr")
print(f"Formula, electron mass only: {electron_formula:.6f} 1/bohr")
print(f"Crystal maximum from midgap: {top_shift:.6f} hartree")
print("GaAs: neglected effects, change of maximum kappa")
print(f"Free-electron term: {percent(kappa_free):+.1f} %")
print(f"Its shift of the maximum: {free_shift:.4f} eV")
print(f"Split-off energy (rough): {split_off:.2f} eV")
print(f"Split-off band: {percent(kappa_three):+.1f} %")
print(f"Split-off and free term: {percent(kappa_three_free):+.1f} %")
print(f"Kane energy implied by mass: {kane_free:.1f} eV")
print(f"Kane energy {kane_rough:.0f} eV (rough), edge mass not held fixed: {percent(kappa_rough):+.1f} %")
print(f"Light-hole mass {light_hole:.3f} m0 (rough): {percent(kappa_pair):+.1f} %")
print(f"Cold gap {cold_gap:.2f} eV (rough), same P: {percent(kappa_cold):+.1f} %")
print(f"Heavy-hole mass (rough): {heavy_hole:.2f} m0")
print(f"Heavy-hole kappa at midgap: {kappa_heavy:.2f} 1/nm")
print(f"Field (rough breakdown scale): {field:.1f} MV/cm")
print(f"Energy drop over the depth: {drop:.3f} eV")
print(f"Local kappa change at that depth: {percent(kappa_drop):+.1f} %")
print(f"Interband tunnelling exponent: {exponent:.1f}")
print(f"Interband tunnelling factor: {np.exp(-exponent):.1e}")
print(f"Temperature: {temperature:.0f} K, kT: {thermal_energy:.4f} eV")
print(f"Thermal factor over half gap: {np.exp(-half / thermal_energy):.1e}")
print("success")
```

Printed output:

```
GaAs gap (rough): 1.42 eV
GaAs edge mass (rough): 0.067 m0
hbar^2/(2 m0): 0.03810 eV nm^2
Coupling P: 0.8986 eV nm
kappa_m, formula: 0.7901 1/nm
kappa_m, matrix maximum: 0.7901 1/nm
kappa_m converted: 0.0418 1/bohr
Amplitude decay length: 1.266 nm
Density decay length: 0.633 nm
E (eV), kappa (1/nm), one-band kappa (1/nm), conduction weight
-0.60 0.4224 1.5178 0.077
-0.30 0.7161 1.3327 0.289
 0.00 0.7901 1.1174 0.500
 0.30 0.7161 0.8491 0.711
 0.60 0.4224 0.4398 0.923
Depth: 3.0 nm
Density left, two-band: 8.733e-03
Density left, one-band: 1.226e-03
Field test: force, transfer by time evolution, by loop area
1.0 0.04321 0.04321 (dimensionless)
2.0 0.20789 0.20788 (dimensionless)
Crystal Fourier coefficient v: 0.020 hartree
Crystal period: 6.2832 bohr
Crystal gap: 0.039984 hartree
Crystal electron mass: 0.07394 m0
Crystal hole mass: 0.08676 m0
Crystal kappa maximum, direct: 0.039952 1/bohr
Formula, mean inverse mass: 0.039952 1/bohr
Formula, electron mass only: 0.038448 1/bohr
Crystal maximum from midgap: -0.000797 hartree
GaAs: neglected effects, change of maximum kappa
Free-electron term: +3.5 %
Its shift of the maximum: -0.0255 eV
Split-off energy (rough): 0.34 eV
Split-off band: +2.5 %
Split-off and free term: +6.1 %
Kane energy implied by mass: 21.1 eV
Kane energy 25 eV (rough), edge mass not held fixed: -2.4 %
Light-hole mass 0.085 m0 (rough): +5.8 %
Cold gap 1.52 eV (rough), same P: +7.0 %
Heavy-hole mass (rough): 0.35 m0
Heavy-hole kappa at midgap: 2.55 1/nm
Field (rough breakdown scale): 0.4 MV/cm
Energy drop over the depth: 0.120 eV
Local kappa change at that depth: -1.4 %
Interband tunnelling exponent: 44.1
Interband tunnelling factor: 7.3e-20
Temperature: 300 K, kT: 0.0259 eV
Thermal factor over half gap: 1.2e-12
success
```
